# Variable-Range Hopping in a Localized Two-Dimensional Inversion Layer: a numerical check

```python
"""Mott variable-range hopping in a localized 2D inversion layer.
Result under test: ln(G/G0) = -(T0/T)^(1/3), k_B T0 = beta/(g xi^2).
g: localized sites per area and energy (constant); xi: decay length of the
envelope exp(-r/xi); u: bond exponent 2r/xi + E_ij/(k_B T), with
E_ij = (|E_i|+|E_j|+|E_i-E_j|)/2 and energies measured from the Fermi level.
u_c: smallest u whose bonds span the layer; beta: universal percolation number.
Internal units: nm, eV, K."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix, diags
from scipy.sparse.csgraph import connected_components, minimum_spanning_tree
from scipy.sparse.linalg import splu
from scipy.spatial import cKDTree

kB = const.k / const.e                 # eV/K
g = 3e12 * 1e-14                       # 1/(eV nm^2)
xi = 25.0                              # nm
temps = np.array([1.0, 2.0, 4.0, 8.0]) # K
half_band = 0.012                      # eV, sampled site energies
rng = np.random.default_rng(12345)


# ---- hop rate: symmetric form, large-argument limit, linear response ----
def fermi(x):
    return 1 / (np.exp(x) + 1)


def thermal_rate(xi_, xj_, mi=0.0, mj=0.0):
    """Upward hop i->j and downward hop j->i, all energies in k_B T."""
    n = 1 / np.expm1(xj_ - xi_)
    fi, fj = fermi(xi_ - mi), fermi(xj_ - mj)
    return fi * (1 - fj) * n, fj * (1 - fi) * (n + 1)


for a, b in [(5.0, 12.0), (-12.0, -5.0), (-7.0, 9.0), (0.3, 1.1)]:
    up, down = thermal_rate(a, b)
    closed = 1 / (8*np.cosh(a/2)*np.cosh(b/2)*np.sinh((b-a)/2))
    assert abs(up / closed - 1) < 1e-9 and abs(down / closed - 1) < 1e-9
    if abs(a) > 4:
        assert abs(-np.log(up) - (abs(a)+abs(b)+abs(a-b))/2) < 0.02
    # shift site energies and local electrochemical potentials independently
    up2, down2 = thermal_rate(a + 2e-5, b - 1e-5, 7e-5, -3e-5)
    assert abs((up2 - down2) / up / 1e-4 - 1) < 1e-3

# ---- one-hop optimization at 4 K ----
kT4 = kB * 4.0
mott = minimize_scalar(lambda r: 2*r/xi + 1/(np.pi*g*r*r*kT4),
                       bounds=(5, 1000), method="bounded",
                       options={"xatol": 1e-6})
r_mott = (xi / (np.pi * g * kT4))**(1/3)
u_mott = (27 / np.pi / (g * xi**2 * kT4))**(1/3)
assert abs(mott.x / r_mott - 1) < 1e-4
assert abs(mott.fun / u_mott - 1) < 1e-8


# ---- random site networks between two metal contacts ----
def make_sites(length):
    n = rng.poisson(2 * g * half_band * length**2)
    return (rng.uniform(0, length, (n, 2)),
            rng.uniform(-half_band, half_band, n))


def make_bonds(sites, length, kT, cap):
    """All bonds with exponent <= cap; last two nodes are the contacts."""
    pos, en = sites
    keep = np.abs(en) <= kT * cap
    pos, en = pos[keep], en[keep]
    n = len(en)
    pairs = cKDTree(pos).query_pairs(cap * xi / 2, output_type="ndarray")
    i, j = pairs[:, 0], pairs[:, 1]
    r = np.hypot(*(pos[i] - pos[j]).T)
    e = (np.abs(en[i]) + np.abs(en[j]) + np.abs(en[i] - en[j])) / 2
    u = 2*r/xi + e/kT
    source = 2*pos[:, 0]/xi + np.abs(en)/kT
    drain = 2*(length - pos[:, 0])/xi + np.abs(en)/kT
    idx = np.arange(n)
    i = np.concatenate([i, idx, idx])
    j = np.concatenate([j, np.full(n, n), np.full(n, n + 1)])
    u = np.concatenate([u, source, drain])
    ok = u <= cap
    return n + 2, i[ok], j[ok], u[ok]


def components(n, i, j):
    return connected_components(
        coo_matrix((np.ones(len(i)), (i, j)), shape=(n, n)),
        directed=False)[1]


def critical_exponent(sites, length, kT):
    cap = 8.0
    while True:
        n, i, j, u = make_bonds(sites, length, kT, cap)
        lab = components(n, i, j)
        if lab[-1] == lab[-2]:
            break
        cap *= 1.25
        assert cap < 60
    # the minimum spanning tree keeps the path with the smallest maximum u
    tree = minimum_spanning_tree(
        coo_matrix((u, (i, j)), shape=(n, n)).tocsr()).tocoo()
    lo, hi = 0.0, cap
    for _ in range(13):
        mid = (lo + hi) / 2
        m = tree.data <= mid
        lab = components(n, tree.row[m], tree.col[m])
        if lab[-1] == lab[-2]:
            hi = mid
        else:
            lo = mid
    assert kT * hi < half_band         # sampled energy band was wide enough
    return hi


def log_network_conductance(sites, length, kT, u_c):
    """Kirchhoff solution; bond conductance exp(-u) in units of G0."""
    n, i, j, u = make_bonds(sites, length, kT, u_c + 4)
    lab = components(n, i, j)
    used = lab == lab[-1]
    w = np.exp(u_c - u)
    mat = coo_matrix((w, (i, j)), shape=(n, n)).tocsr()
    mat = mat + mat.T
    inner = np.flatnonzero(used[:-2])
    total = np.asarray(mat.sum(axis=1)).ravel()[inner]
    lap = (diags(total) - mat[inner][:, inner]).tocsc()
    to_source = mat[inner][:, [n - 2]].toarray().ravel()
    to_drain = mat[inner][:, [n - 1]].toarray().ravel()
    volt = splu(lap, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                options={"SymmetricMode": True}).solve(to_source)
    return np.log(to_drain @ volt) - u_c


side, n_samples = 6000.0, 12
u_samples = np.empty((n_samples, len(temps)))
for s in range(n_samples):
    sites = make_sites(side)
    u_samples[s] = [critical_exponent(sites, side, kB*T) for T in temps]
u_mean = u_samples.mean(axis=0)
power = np.polyfit(np.log(temps), np.log(u_mean), 1)[0]
beta_T = u_mean**3 * g * xi**2 * kB * temps
beta = beta_T.mean()
beta_err = ((u_samples**3 * g * xi**2 * kB * temps).mean(axis=1).std(ddof=1)
            / np.sqrt(n_samples))
assert abs(power + 1/3) < 0.02
assert np.all(np.abs(beta_T / beta - 1) < 0.08)   # sampling scatter of u^3
assert beta > 27 / np.pi

side_k, n_k = 3000.0, 8
ln_g = np.empty((n_k, len(temps)))
u_k = np.empty_like(ln_g)
for s in range(n_k):
    sites = make_sites(side_k)
    for t, T in enumerate(temps):
        u_k[s, t] = critical_exponent(sites, side_k, kB*T)
        ln_g[s, t] = log_network_conductance(sites, side_k, kB*T, u_k[s, t])
offset = (ln_g + u_k).mean(axis=0)
T0 = beta / (g * xi**2 * kB)
slope_k = np.polyfit(temps**(-1/3), ln_g.mean(axis=0), 1)[0]
assert np.all(np.abs(offset) < 2)
assert abs(slope_k / -T0**(1/3) - 1) < 0.15       # small-sample scatter

# ---- example quantities ----
u_ex = (T0 / temps)**(1/3)
r_max = xi * u_ex / 2
E_max = kB * temps * u_ex
E_act = E_max / 3
for T, ea in zip(temps, E_act):
    h = 1e-4
    d_ln = -(T0/(T*(1+h)))**(1/3) + (T0/(T*(1-h)))**(1/3)
    d_inv = 1/(kB*T*(1+h)) - 1/(kB*T*(1-h))
    assert abs(-d_ln / d_inv / ea - 1) < 1e-5

# ---- neglected effects ----
k_si, k_ox, d_ox = 11.7, 3.9, 2.0
k_sum = k_si + k_ox
coul = const.e / (4*np.pi*const.epsilon_0) * 1e9 / (k_sum/2)    # eV nm
refl = (k_si - k_ox) / k_sum
m = np.arange(1, 80)


def screened(r):
    """Interface charge with a metal gate at d_ox: image series, eV."""
    images = np.sum(refl**(m-1) / np.sqrt(r*r + (2*m*d_ox)**2))
    return coul * (1/r - (1 - refl) * images)


edges = [0, 1, 10, 100, 1000, 10000]
area_int = sum(quad(lambda r: 2*np.pi*r*screened(r) if r > 0
                    else 2*np.pi*coul, a, b, limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:]))
cap_e2 = k_ox * const.epsilon_0 / (d_ox*1e-9) / const.e * 1e-18
assert abs(area_int * cap_e2 - 1) < 5e-3          # finite outer radius
lam = g / cap_e2
gap_bare = g * coul**2
edge = 0.015
T_cross = (edge/kB)**1.5 / np.sqrt(T0)
T_root = brentq(lambda T: (T0/T)**(1/3) - edge/(kB*T), 1, 300)
assert abs(T_cross / T_root - 1) < 1e-8
corr_len = r_max * u_ex**(4/3) * 1e-3             # micrometres
field = kB * temps / r_max * 1e7                  # V/cm
n_s = 1e11
depth = n_s * 1e-14 / g
assert np.all(E_max < edge) and edge < depth

print(f"site density g = {g*1e14:.1e} 1/(eV cm^2)")
print(f"decay length xi = {xi:.0f} nm")
print(f"spanning test: {n_samples} squares, side {side/1000:.0f} um")
for T, u, b in zip(temps, u_mean, beta_T):
    print(f"  T={T:.0f} K: simulated u_c={u:.2f}, beta={b:.2f}")
print(f"fitted power of T in u_c = {power:.4f}")
print(f"beta = {beta:.2f} +/- {beta_err:.2f} (standard error)")
print(f"one-hop beta 27/pi = {27/np.pi:.3f}")
print(f"Kirchhoff test: {n_k} squares, side {side_k/1000:.0f} um")
for t, T in enumerate(temps):
    print(f"  T={T:.0f} K: mean ln(G/G0)={ln_g[:, t].mean():.2f}, "
          f"mean u_c={u_k[:, t].mean():.2f}, sum={offset[t]:.2f}")
print(f"Kirchhoff slope vs T^(-1/3) = {slope_k:.2f} K^(1/3)")
print(f"-T0^(1/3) = {-T0**(1/3):.2f} K^(1/3)")
print(f"T0 = {T0:.0f} K")
print(f"k_B T0 = {kB*T0:.3f} eV")
print("Example from the law:")
for t, T in enumerate(temps):
    print(f"  T={T:.0f} K: kT={kB*T*1e3:.4f} meV, u_c={u_ex[t]:.2f}, "
          f"exp(-u_c)={np.exp(-u_ex[t]):.2e}")
    print(f"    r_max={r_max[t]:.0f} nm, E_max={E_max[t]*1e3:.2f} meV, "
          f"E_act={E_act[t]*1e3:.2f} meV")
print(f"one-hop length at 4 K = {r_mott:.1f} nm")
print(f"one-hop exponent at 4 K = {u_mott:.2f}")
print(f"1/T prefactor: E_act shift at 4 K = {-kT4*1e3:.3f} meV")
print(f"  relative to E_act = {-kT4/E_act[2]:.3f}")
print(f"permittivities Si, oxide = {k_si}, {k_ox}")
print(f"oxide thickness = {d_ox:.1f} nm")
print(f"Coulomb strength e^2/(4 pi eps) = {coul:.4f} eV nm")
print(f"Coulomb gap scale without gate = {gap_bare*1e3:.2f} meV")
print(f"gate-screened parameter g e^2/C_ox = {lam:.3f}")
print(f"screened energy at r_max(4 K) = {screened(r_max[2])*1e6:.3f} ueV")
print(f"mobility edge above Fermi level = {edge*1e3:.0f} meV")
print(f"edge exponent at 4 K = {edge/kT4:.1f}")
print(f"equal-exponent temperature = {T_cross:.1f} K")
print(f"electron density = {n_s:.1e} 1/cm^2")
print(f"flat-band depth n/g = {depth*1e3:.1f} meV")
print(f"correlation length at 1, 4 K = {corr_len[0]:.1f}, "
      f"{corr_len[2]:.1f} um")
print(f"ohmic field scale at 1, 4 K = {field[0]:.1f}, {field[2]:.1f} V/cm")
print("all assertions hold")
```

Printed output:

```
site density g = 3.0e+12 1/(eV cm^2)
decay length xi = 25 nm
spanning test: 12 squares, side 6 um
  T=1 K: simulated u_c=20.49, beta=13.90
  T=2 K: simulated u_c=16.39, beta=14.23
  T=4 K: simulated u_c=12.83, beta=13.66
  T=8 K: simulated u_c=10.28, beta=14.03
fitted power of T in u_c = -0.3340
beta = 13.96 +/- 0.12 (standard error)
one-hop beta 27/pi = 8.594
Kirchhoff test: 8 squares, side 3 um
  T=1 K: mean ln(G/G0)=-20.73, mean u_c=21.21, sum=0.49
  T=2 K: mean ln(G/G0)=-16.18, mean u_c=16.25, sum=0.07
  T=4 K: mean ln(G/G0)=-12.63, mean u_c=12.92, sum=0.30
  T=8 K: mean ln(G/G0)=-9.82, mean u_c=10.25, sum=0.42
Kirchhoff slope vs T^(-1/3) = -21.80 K^(1/3)
-T0^(1/3) = -20.52 K^(1/3)
T0 = 8637 K
k_B T0 = 0.744 eV
Example from the law:
  T=1 K: kT=0.0862 meV, u_c=20.52, exp(-u_c)=1.23e-09
    r_max=256 nm, E_max=1.77 meV, E_act=0.59 meV
  T=2 K: kT=0.1723 meV, u_c=16.28, exp(-u_c)=8.47e-08
    r_max=204 nm, E_max=2.81 meV, E_act=0.94 meV
  T=4 K: kT=0.3447 meV, u_c=12.93, exp(-u_c)=2.44e-06
    r_max=162 nm, E_max=4.46 meV, E_act=1.49 meV
  T=8 K: kT=0.6894 meV, u_c=10.26, exp(-u_c)=3.51e-05
    r_max=128 nm, E_max=7.07 meV, E_act=2.36 meV
one-hop length at 4 K = 91.6 nm
one-hop exponent at 4 K = 11.00
1/T prefactor: E_act shift at 4 K = -0.345 meV
  relative to E_act = -0.232
permittivities Si, oxide = 11.7, 3.9
oxide thickness = 2.0 nm
Coulomb strength e^2/(4 pi eps) = 0.1846 eV nm
Coulomb gap scale without gate = 1.02 meV
gate-screened parameter g e^2/C_ox = 0.278
screened energy at r_max(4 K) = 2.078 ueV
mobility edge above Fermi level = 15 meV
edge exponent at 4 K = 43.5
equal-exponent temperature = 24.7 K
electron density = 1.0e+11 1/cm^2
flat-band depth n/g = 33.3 meV
correlation length at 1, 4 K = 14.4, 4.9 um
ohmic field scale at 1, 4 K = 3.4, 21.3 V/cm
all assertions hold
```
